# Maximum Coverage of Silicon (111) Sites by Upright Alkyl Chains: verification in Python

```python
"""Maximum coverage of Si(111) sites by upright alkyl chains.

Result under test: coverage <= site_area / footprint, where
site_area = sqrt(3)/2 * spacing**2.
spacing   : distance between neighbouring surface sites, nm
footprint : area per chain in a dense layer, gaps included, nm^2
For round chains the bound is reached if each foot may shift sideways
to the nearest site and the feet are thin enough not to overlap there;
chains rigidly above their sites reach only 1/3.
"""
import numpy as np
from scipy import constants
from scipy.optimize import milp, LinearConstraint, Bounds
from scipy.spatial import cKDTree, ConvexHull, Voronoi

spacing = 0.384
footprint = 0.19
site_area = np.sqrt(3) / 2 * spacing**2
max_coverage = site_area / footprint
chain_distance = np.sqrt(2 * footprint / np.sqrt(3))
max_shift = spacing / np.sqrt(3)
rms_shift = np.sqrt(5) / 6 * spacing
critical_footprint = 2 * spacing**2 / np.sqrt(3)


def triangular_lattice(distance, radius, degrees=0.0, offset=(0.0, 0.0)):
    """Points of a triangular lattice inside a disc."""
    n = int(1.3 * radius / distance) + 4
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    t = np.radians(degrees)
    e1 = distance * np.array([np.cos(t), np.sin(t)])
    e2 = distance * np.array([np.cos(t + np.pi / 3), np.sin(t + np.pi / 3)])
    points = i.ravel()[:, None] * e1 + j.ravel()[:, None] * e2
    points = points + np.array(offset)
    return points[np.hypot(points[:, 0], points[:, 1]) < radius]


# Surface geometry from an explicitly built diamond crystal.
cube = constants.value("lattice parameter of silicon") * 1e9
cells = np.array([[i, j, k] for i in range(-3, 4)
                  for j in range(-3, 4) for k in range(-3, 4)], float)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
atoms = cube * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
normal = np.ones(3) / np.sqrt(3)
height = atoms @ normal
distance_to_origin = np.linalg.norm(atoms, axis=1)
bonded = (distance_to_origin > 1e-6) & (distance_to_origin < 0.3)
cut_height = 0.1  # nm, just above the plane through the origin
broken = atoms[bonded & (height > cut_height)]
assert bonded.sum() == 4 and len(broken) == 1
bond_direction = broken[0] / np.linalg.norm(broken[0])
assert abs(bond_direction @ normal - 1) < 1e-10
top = atoms[np.abs(height) < 1e-6]
u = np.array([1, -1, 0]) / np.sqrt(2)
v = np.cross(normal, u)
top_2d = np.column_stack([top @ u, top @ v])
radii = np.linalg.norm(top_2d, axis=1)
crystal_spacing = np.min(radii[radii > 1e-6])
assert abs(crystal_spacing / spacing - 1) < 1e-3  # rounded input spacing
diagram = Voronoi(top_2d)
region = diagram.regions[diagram.point_region[np.argmin(radii)]]
assert -1 not in region
crystal_site_area = ConvexHull(diagram.vertices[region]).volume
# The tolerance covers the three-digit rounding of the input spacing.
assert abs(crystal_site_area / site_area - 1) < 2e-3

# Dense chain layer over the sites: count chains and look for shared feet.
patch_radius = 40.0
sites_in_patch = len(triangular_lattice(spacing, patch_radius))
site_tree = cKDTree(triangular_lattice(spacing, patch_radius + 1))


def attach(distance, degrees):
    """Return coverage, number of shared feet and the foot shifts."""
    chains = triangular_lattice(distance, patch_radius, degrees, (0.071, 0.113))
    shifts, feet = site_tree.query(chains)
    shared = len(feet) - len(np.unique(feet))
    return len(chains) / sites_in_patch, shared, shifts


for degrees in (0, 7, 17, 30):
    counted, shared, shifts = attach(chain_distance, degrees)
    assert abs(counted / max_coverage - 1) < 5e-3  # finite patch edge
    assert shared == 0
    assert shifts.max() <= max_shift + 1e-10
counted_coverage, shared_feet, shifts = attach(chain_distance, 17)
counted_rms = np.sqrt(np.mean(shifts**2))
assert abs(counted_rms / rms_shift - 1) < 0.01  # finite sample of axes
assert footprint > critical_footprint
small_footprint = 0.15
small_distance = np.sqrt(2 * small_footprint / np.sqrt(3))
small_shared = attach(small_distance, 30)[1]
assert small_footprint < critical_footprint and small_shared > 0

# Footprint read as the bare cross-section of a round rod.
rod_diameter = np.sqrt(4 * footprint / np.pi)
rod_coverage = max_coverage * np.pi / (2 * np.sqrt(3))
rod_counted, rod_shared, _ = attach(rod_diameter, 17)
assert abs(rod_counted / rod_coverage - 1) < 5e-3 and rod_shared == 0


# Rigid chains exactly above sites: integer optimization, periodic patch.
def rigid_maximum(diameter, n=6):
    e1 = spacing * np.array([1.0, 0.0])
    e2 = spacing * np.array([0.5, np.sqrt(3) / 2])
    sites = np.array([i * e1 + j * e2 for i in range(n) for j in range(n)])
    images = [n * (p * e1 + q * e2) for p in (-1, 0, 1) for q in (-1, 0, 1)]
    rows = []
    for i in range(n * n):
        for j in range(i):
            gap = min(np.linalg.norm(sites[i] - sites[j] + s) for s in images)
            if gap < diameter - 1e-9:
                row = np.zeros(n * n)
                row[[i, j]] = 1
                rows.append(row)
    answer = milp(-np.ones(n * n), integrality=np.ones(n * n),
                  bounds=Bounds(0, 1),
                  constraints=LinearConstraint(np.array(rows), -np.inf, 1))
    assert answer.success
    return -answer.fun / (n * n)


rigid_coverage = rigid_maximum(chain_distance)
assert abs(rigid_coverage - 1 / 3) < 1e-6
assert abs(rigid_maximum(rod_diameter) - 1 / 3) < 1e-6

# Tilted chain: slide a hexagonal cross-section along its axis to the surface.
tilt_degrees = 30.0
tilt = np.radians(tilt_degrees)
axis = np.array([np.sin(tilt), 0, np.cos(tilt)])
side_1 = np.array([np.cos(tilt), 0, -np.sin(tilt)])
side_2 = np.array([0.0, 1.0, 0.0])
corner_radius = chain_distance / np.sqrt(3)
angles = np.arange(6) * np.pi / 3 + 0.2
corners = corner_radius * (np.cos(angles)[:, None] * side_1
                           + np.sin(angles)[:, None] * side_2)
on_surface = corners - (corners[:, 2] / axis[2])[:, None] * axis
tilted_area = ConvexHull(on_surface[:, :2]).volume
tilted_coverage = max_coverage * np.cos(tilt)
assert abs(site_area / tilted_area - tilted_coverage) < 1e-10

# Lean of the foot if the shift is taken up over a rough height.
foot_height = 0.30
rms_lean = np.degrees(np.arctan(rms_shift / foot_height))
max_lean = np.degrees(np.arctan(max_shift / foot_height))

print(f"Input site spacing: {spacing:.3f} nm")
print(f"Input chain footprint: {footprint:.2f} nm^2")
print(f"Site spacing from silicon crystal: {crystal_spacing:.4f} nm")
print(f"Broken bonds per top atom: {len(broken)}")
print(f"Area per site: {site_area:.4f} nm^2")
print(f"Area per site from built crystal: {crystal_site_area:.4f} nm^2")
print(f"Site density: {1 / site_area:.2f} nm^-2")
print(f"Site density, converted: {1e14 / site_area:.2e} cm^-2")
print(f"Maximum chain density: {1 / footprint:.2f} nm^-2")
print(f"Maximum chain density, converted: {1e14 / footprint:.2e} cm^-2")
print(f"Maximum covered fraction: {max_coverage:.3f}")
print(f"Maximum covered fraction, converted: {100 * max_coverage:.1f} %")
print(f"Fraction without a chain: {1 - max_coverage:.3f}")
print(f"Density without a chain: {1 / site_area - 1 / footprint:.2f} nm^-2")
print(f"Radius of counted patch: {patch_radius:.0f} nm")
print(f"Covered fraction counted on patch: {counted_coverage:.3f}")
print(f"Shared feet on patch: {shared_feet}")
print(f"Distance between chain axes: {chain_distance:.3f} nm")
print(f"Largest width of site cell: {2 * max_shift:.3f} nm")
print(f"Smallest footprint for unshared feet at every lattice angle: {critical_footprint:.4f} nm^2")
print(f"Test footprint below this limit: {small_footprint:.2f} nm^2")
print(f"Shared feet at test footprint, lattices turned by thirty degrees: {small_shared}")
print(f"Largest possible foot shift: {max_shift:.3f} nm")
print(f"Rms foot shift, formula: {rms_shift:.3f} nm")
print(f"Rms foot shift, counted: {counted_rms:.3f} nm")
print(f"Second-neighbour site distance: {np.sqrt(3) * spacing:.3f} nm")
print(f"Maximum fraction with rigid feet: {rigid_coverage:.3f}")
print(f"Rod diameter if footprint excludes gaps: {rod_diameter:.3f} nm")
print(f"Maximum fraction if footprint excludes gaps: {rod_coverage:.3f}")
for other in (0.18, 0.20):
    print(f"Maximum fraction at footprint {other:.2f} nm^2: {site_area / other:.3f}")
print(f"Example tilt from normal: {tilt_degrees:.0f} degrees")
print(f"Surface area per tilted chain: {tilted_area:.3f} nm^2")
print(f"Maximum fraction at this tilt: {tilted_coverage:.3f}")
print(f"Rough height taking up foot shift: {foot_height:.2f} nm")
print(f"Foot lean at rms shift: {rms_lean:.0f} degrees")
print(f"Foot lean at largest possible shift: {max_lean:.0f} degrees")
print("all good")
```

Printed output:

```
Input site spacing: 0.384 nm
Input chain footprint: 0.19 nm^2
Site spacing from silicon crystal: 0.3840 nm
Broken bonds per top atom: 1
Area per site: 0.1277 nm^2
Area per site from built crystal: 0.1277 nm^2
Site density: 7.83 nm^-2
Site density, converted: 7.83e+14 cm^-2
Maximum chain density: 5.26 nm^-2
Maximum chain density, converted: 5.26e+14 cm^-2
Maximum covered fraction: 0.672
Maximum covered fraction, converted: 67.2 %
Fraction without a chain: 0.328
Density without a chain: 2.57 nm^-2
Radius of counted patch: 40 nm
Covered fraction counted on patch: 0.672
Shared feet on patch: 0
Distance between chain axes: 0.468 nm
Largest width of site cell: 0.443 nm
Smallest footprint for unshared feet at every lattice angle: 0.1703 nm^2
Test footprint below this limit: 0.15 nm^2
Shared feet at test footprint, lattices turned by thirty degrees: 504
Largest possible foot shift: 0.222 nm
Rms foot shift, formula: 0.143 nm
Rms foot shift, counted: 0.143 nm
Second-neighbour site distance: 0.665 nm
Maximum fraction with rigid feet: 0.333
Rod diameter if footprint excludes gaps: 0.492 nm
Maximum fraction if footprint excludes gaps: 0.610
Maximum fraction at footprint 0.18 nm^2: 0.709
Maximum fraction at footprint 0.20 nm^2: 0.639
Example tilt from normal: 30 degrees
Surface area per tilted chain: 0.219 nm^2
Maximum fraction at this tilt: 0.582
Rough height taking up foot shift: 0.30 nm
Foot lean at rms shift: 26 degrees
Foot lean at largest possible shift: 36 degrees
all good
```
